EXCITON IN A THIN WELL: SOLUTION WITH ONE BASIS FUNCTION

Question. An electron and a hole (charges −e and +e, isotropic reduced mass μ) move in the midplane of a well of thickness L and relative permittivity ε_w, between thick barriers of relative permittivity ε_b. Find the binding energy B, measured from the free-pair continuum, and compare it with the thin-well and logarithmic laws.

Notation (SI units):
κ = ε_w/ε_b, a_B = 4πε₀ε_wħ²/(μe²), Ry* = e²/(8πε₀ε_w a_B),
V₀ = e²/(2πε₀ε_w L), X = κ²L/a_B.

1. Interaction

Image charges at heights ±nL carry the weight δⁿ, with δ = (κ − 1)/(κ + 1). Their sum is

V(q) = −[e²/(2ε₀ε_w q)] (1 + δe^(−qL))/(1 − δe^(−qL)).

For κ ≫ 1 and qL ≪ 1 this becomes

V(q) = −e²/[2ε₀ε_b q(1 + qr₀)], r₀ = ε_w L/(2ε_b),
V(r) = −[e²/(4ε₀ε_w L)] [H₀(r/r₀) − Y₀(r/r₀)],

where H₀ is the Struve function and Y₀ the Bessel function of the second kind.

2. One basis function

Take ψ = √(2/π) e^(−r/a)/a and s = 2r₀/a. The kinetic energy is ħ²/(2μa²) = V₀s²/(4X). The Fourier transform of |ψ|² is (1 + q²a²/4)^(−3/2), so ⟨V⟩ = −V₀G(s) with

G(s) = s ∫₀^∞ dt (1 + t²)^(−3/2)/(1 + st)
= s(1 − s)/(1 + s²) + s³[arsinh s + arsinh(1/s)]/(1 + s²)^(3/2).

Hence B = V₀ max over s of [G(s) − s²/(4X)]. By the variational principle this is a lower bound to the binding in V(r).

3. Limits

Thin well, X → 0: G → s, the maximum lies at s = 2X, and

B = V₀X = 4κ²Ry*.

Here ψ is the exact ground state of the two-dimensional Coulomb problem, so the limit is exact.

Logarithmic regime, L ≪ a ≪ r₀: G → ln(2s) − 1, the maximum lies at s² = 2X, and

B = [e²/(4πε₀ε_w L)] [ln(8X) − 3].

The general law is [e²/(4πε₀ε_w L)] ln X to leading order. Measuring r in units of √(a_B L/2) shows that the full ground state of the logarithmic potential has the same coefficient of ln X; the basis function affects the additive constant.

4. Numbers

X = 0.001: B/V₀ = 9.96 × 10⁻⁴; thin-well law 0.001.
X = 1000: B/V₀ = 3.04; ½[ln(8X) − 3] = 2.99; ½ ln X = 3.45.

Si well between SiO₂ barriers: ε_w = 11.7 (300 K, compiled value, Ioffe Institute), L = 1 nm, with assumed ε_b = 3.9 and assumed μ = 0.15 electron masses. Then κ = 3.00, X = 2.18 and

B = 138 meV, a = 1.98 nm.

The thin-well law would give 537 meV and the leading logarithm 95.9 meV; this model well lies between them.

Check of premises: a/L = 1.98 and κ are both below 4, so the conditions κ ≫ 1 and a ≫ L are not met. With the full image sum and the same a, the binding is 163 meV. The simplified interaction therefore underestimates the binding of this trial state.